# Reading a plasma-wave instability backwards

A model InGaAs/InAlAs HEMT at low temperature has gate length $L=$ 60 nm and gate swing $U_0=$ 0.25 V, both taken as error-free. These data, made for the exercise, describe its lowest plasma mode, whose amplitude varies as $e^{gt}$:

| Quantity | Value | Standard uncertainty |
|---|---|---|
| frequency $f$ | 3.91 THz | 0.05 THz |
| $g_+$, electrons drift source to drain | 2.3 ps⁻¹ | 0.1 ps⁻¹ |
| $g_-$, drift reversed at equal speed | −5.7 ps⁻¹ | 0.2 ps⁻¹ |

**Find** the wave speed $s$, drift speed $v_0<s$, relaxation time $\tau$ and effective mass $m$.

## Step 1: the modes

Let $U$ be the local gate-to-channel voltage above threshold, with electron density proportional to $U$, and let $e>0$. Neglect pressure and viscosity, and let a uniform steady force balance the steady friction, so that $U_0$ and $v_0$ are uniform. Perturbations $U_1,v_1\propto e^{i(kx-\omega t)}$ obey

$$\left(-i\omega+ikv_0+\tfrac1\tau\right)v_1+\tfrac{ie k}{m}U_1=0,$$
$$(-i\omega+ikv_0)U_1+ikU_0v_1=0.$$

With $s^2=eU_0/m$ and $\Omega=\omega+i/(2\tau)$, the determinant condition is

$$(\Omega-kv_0)^2+\frac1{4\tau^2}=s^2k^2.$$

Drop the term $1/(4\tau^2)$, of second order in $1/\tau$. Then $k_\pm=\Omega/(v_0\pm s)$.

Fixed source voltage makes the two wave amplitudes opposite. Fixed drain current requires $U_0v_1+v_0U_1=0$ in total at $x=L$; by continuity each wave contributes $\omega U_1/k$. Hence

$$e^{i(k_+-k_-)L}=\frac{k_+}{k_-}=-\frac{s-v_0}{s+v_0},$$

$$\Omega=\frac{s^2-v_0^2}{2Ls}\left[\pi N+i\ln\frac{s+v_0}{s-v_0}\right],\quad N\text{ odd}.$$

The lowest mode has $N=1$. Write $\Gamma=\operatorname{Im}\Omega$; then $g=\Gamma-1/(2\tau)$.

**Pause and predict:** what does reversing the drift do to $f$ and $\Gamma$?

Replacing $v_0$ by $-v_0$ preserves $f$ and flips $\Gamma$. Therefore

$$\Gamma=\frac{g_+-g_-}2,\qquad \frac1\tau=-(g_++g_-).$$

## Step 2: invert

Since $2\pi f=\operatorname{Re}\Omega$, the ratio of the two parts gives

$$a\equiv\frac{\Gamma}{2f}=\ln\frac{s+v_0}{s-v_0},\qquad \frac{v_0}{s}=\tanh\frac a2.$$

Substitution into the frequency yields

$$s=2Lf(1+\cosh a),\quad v_0=2Lf\sinh a,\quad m=\frac{eU_0}{s^2}.$$

Here $\Gamma=$ 4.00 ps⁻¹ and $a=$ 0.512.

## Step 3: carry the errors

**Pause and predict:** which datum limits $v_0$: the frequency or the rates?

To first order,

$$\frac{\delta v_0}{v_0}=(1-a\coth a)\frac{\delta f}{f}+a\coth a\,\frac{\delta\Gamma}{\Gamma},$$
$$\frac{\delta s}{s}=\left(1-a\tanh\tfrac a2\right)\frac{\delta f}{f}+a\tanh\tfrac a2\,\frac{\delta\Gamma}{\Gamma}.$$

For independent data errors, the terms add in quadrature, with

$$u_\Gamma=\tfrac12\sqrt{u_+^2+u_-^2},\quad u_\tau=\tau^2\sqrt{u_+^2+u_-^2},\quad \frac{u_m}{m}=\frac{2u_s}{s}.$$

The rates contribute 3.0% to $v_0$ and the frequency 0.11%. For $s$, the frequency dominates: 1.1% against 0.36%.

## Answer

| Parameter | Inferred value |
|---|---|
| $s$ | (1.001 ± 0.012) nm/fs |
| $v_0$ | (0.251 ± 0.008) nm/fs |
| $\tau$ | (0.29 ± 0.02) ps |
| $m/m_e$ | 0.044 ± 0.001 |

Forward drift is unstable because $\Gamma$ exceeds $1/(2\tau)=$ 1.70 ps⁻¹.

**Last prediction:** would the small-drift formula $\Gamma\approx v_0/L$ suffice here?

It gives $v_0\approx$ 0.240 nm/fs, below the full result by more than one standard uncertainty. The small-drift formula therefore does not suffice at this precision.